# Slater's Ice-Rule Model of KH2PO4: Counting Protons and the Polarisation Jump

## Question

In KH₂PO₄ each phosphate group is joined to four others by hydrogen bonds, two to groups higher along the $c$ axis and two to lower ones. The groups form a diamond lattice. A crystal of $N$ groups has $2N$ bonds, and each bond holds one proton, which sits near one of the two groups it joins. The ice rule states that every group has two near protons. A group whose dipole lies along $\pm c$ has energy 0, and one whose dipole lies across $c$ has energy $\varepsilon>0$. Protons are classical, there is no other coupling, and the electrodes are shorted, so the macroscopic field is zero unless stated.

Let $P$ be the polarisation divided by its saturation value $P_s$, $\beta=1/kT$ and $x=e^{-\beta\varepsilon}$.

**(a)** List the allowed arrangements of one group and relate $P$ to the numbers of groups of each kind.

**(b)** Estimate the number of crystal configurations with given numbers of each kind, treating the joining of bond ends as random.

**(c)** Find the free energy at fixed $P$ and its slope.

**(d)** Deduce the equilibrium $P$ at every temperature, and any latent heat.

**(e)** Find $P$ in a field $E$ along $c$ above the transition.

**(f)** Without the random-joining estimate, decide what can be said about the transition temperature on the true lattice.

**(g)** Allow groups with one or three near protons at energy $w$, and with none or four at $4w$. What becomes of the transition?

**(h)** Evaluate the results for $\varepsilon=7.2$ meV, a volume $v=0.1$ nm³ per group and $P_s=5$ µC/cm², rough values in the regime of KH₂PO₄. Size the main neglected effects.

## Model answers

### (a) One group

Give each bond an up arrow if its proton is nearer the upper group. For a given group, a proton on a lower bond is near if the arrow is up; on an upper bond it is near if the arrow is down. With $u_b$ up arrows below and $u_a$ above, the ice rule reads

$$u_b+(2-u_a)=2\quad\Rightarrow\quad u_a=u_b .$$

The common value 2 gives one arrangement (dipole up), 0 gives one (dipole down), and 1 gives $2\times2=4$ (dipole across $c$). Thus 6 of the 16 arrangements survive.

Let $n_+,n_-,n_0$ be the fractions of up, down and across groups, with $n_++n_-+n_0=1$. Then $P=n_+-n_-$. Counting each bond once, as an upper bond of some group, the fraction of up arrows is

$$p=\frac{2n_++n_0}{2}=n_++\frac{1-n_+-n_-}{2}=\frac{1+P}{2}.$$

### (b) The count

Assigning arrangements to the groups independently gives $N!\,4^{N_0}/(N_+!N_-!N_0!)$ choices. Each bond is then described twice, by an upper end of one group and a lower end of another, and the two descriptions must agree. Both sets of $2N$ ends contain $2Np$ up arrows. Under random joining, the up arrows of one set fall with equal probability on any of $\binom{2N}{2Np}$ subsets of the other, and one subset agrees. Hence

$$W=\frac{N!}{N_+!\,N_-!\,N_0!}\,4^{N_0}\binom{2N}{2Np}^{-1}.$$

This is the exact average over all joinings. For the crystal it is an approximation, because the real bonds form one particular network with closed rings.

### (c) Free energy at fixed $P$

Let $\varphi=F/NkT=\beta\varepsilon n_0-(\ln W)/N$ and $H(p)=-p\ln p-(1-p)\ln(1-p)$. Stirling's formula gives, for large $N$,

$$\varphi=\beta\varepsilon n_0+\sum_{i=+,-,0}n_i\ln n_i-n_0\ln4+2H(p).$$

At fixed $P$, $n_\pm=(1-n_0\pm P)/2$, so $dn_\pm/dn_0=-\tfrac12$ and

$$\frac{\partial\varphi}{\partial n_0}=\beta\varepsilon-\tfrac12\ln(n_+n_-)+\ln n_0-\ln4=0
\;\Rightarrow\; n_0=4x\sqrt{n_+n_-}.$$

The second derivative, $1/n_0+(1/n_++1/n_-)/4$, is positive, so this is a minimum.

Write $n_\pm=g\,e^{\pm s}$, so that $n_0=4xg$. Normalisation gives $g=1/(2\cosh s+4x)$, and therefore

$$P=\frac{\sinh s}{\cosh s+2x},\qquad 1\pm P=\frac{e^{\pm s}+2x}{\cosh s+2x}.$$

Since $\varphi$ is stationary in $n_0$, its slope needs only the explicit dependence on $P$. The group terms give $\tfrac12\ln(n_+/n_-)=s$, and $2H$ gives $\ln[(1-p)/p]$:

$$\frac{d\varphi}{dP}=s-\ln\frac{1+P}{1-P}
=\ln\frac{e^s(e^{-s}+2x)}{e^s+2x}=\ln\frac{1+2xe^s}{e^s+2x}.$$

The numerator minus the denominator is $(2x-1)(e^s-1)$. For $0<P<1$, where $s>0$, the slope therefore has the sign of $2x-1$.

For the values, insert $\ln n_\pm=\ln g\pm s$ and $\ln n_0=\ln4-\beta\varepsilon+\ln g$ into $\varphi$. The terms in $n_0$ cancel and leave

$$\varphi=\ln g+sP+2H(p).$$

At $P=0$ this is $\varphi(0)=-\ln(2+4x)+2\ln2=-\ln[(1+2x)/2]$. At $P=\pm1$ all groups are alike, and the original expression gives $\varphi=0$.

### (d) Equilibrium

The function $\varphi$ is even in $P$.

- If $2x<1$, it falls from $P=0$ all the way to $|P|=1$: the crystal is saturated.
- If $2x>1$, it rises with $|P|$: the crystal is unpolarised.
- If $2x=1$, it vanishes for every $P$.

The change occurs at $e^{-\varepsilon/kT_c}=\tfrac12$:

$$\boxed{kT_c=\frac{\varepsilon}{\ln2}},\qquad |P|=1\ (T<T_c),\qquad P=0\ (T>T_c).$$

Below $T_c$ the saturated state of a large crystal has no thermal excitations in this model. The ice rule forces reversed arrows into unbroken lines through the whole crystal, and one line through $L$ groups, summed over its paths, has weight $(2x)^L\to0$ (see part (f)).

Above $T_c$, $s=0$ gives $n_0=4x/(2+4x)=2x/(1+2x)$, which tends to $\tfrac12$ at $T_c$. The energy per group jumps from 0 to $\varepsilon/2$. The latent heat is $\varepsilon/2$ and the entropy jump is $(\varepsilon/2)/T_c=\tfrac12k\ln2$. Despite the latent heat there is no barrier: just below $T_c$ the state $P=0$ is already a maximum of $\varphi$, so within this count it cannot be supercooled.

### (e) Field along $c$

With $\mu=P_sv$ the saturated dipole per group, the field adds $-\mu EP$ to the energy per group. Setting $\eta=\mu E/kT$, we minimise $\varphi-\eta P$, so $d\varphi/dP=\eta$:

$$e^\eta(e^s+2x)=1+2xe^s\quad\Rightarrow\quad e^s=\frac{2xe^\eta-1}{2x-e^\eta}.$$

For small $s$, $P\approx s/(1+2x)$ and $\eta\approx(2x-1)s/(1+2x)$, so

$$P\approx\frac{\eta}{2x-1},\qquad \chi=\frac{\mu P_s}{\varepsilon_0kT\,(2x-1)}.$$

Because $2x=\exp[\ln2\,(1-T_c/T)]$, near $T_c$ we have $2x-1\approx\ln2\,(T-T_c)/T_c$, which is a Curie–Weiss law.

As $e^\eta\to2x$, $s\to\infty$ and $P\to1$. Saturation is thus reached at a finite field,

$$\mu E_s=kT\ln(2x)=kT\ln2-\varepsilon .$$

### (f) The true lattice

Cut the crystal into $L$ layers of $M$ groups, with $2M$ bonds between successive layers, and start from all arrows up. Since $u_a=u_b$, down arrows form unbroken lines, and their number $n$ is the same at every level, with $P=1-n/M$.

Sum the weights of all outcomes above a layer for a given state below it. A group met by no line, or by two, has one outcome of weight 1. A group met by one line has two outcomes of weight $x$. If $m$ groups are met by one line, the row sum of the layer matrix is $(2x)^m$. The same holds for column sums, by up–down symmetry.

**$T\le T_c$.** Row sums are at most 1. With periodic ends the total weight of the $n$-line sector is then at most $\binom{2M}{n}$, the number of its states, while the saturated state has weight 1. A small aligning field multiplies the sector, relative to saturation, by $e^{-\eta nL}$. Hence

$$\langle n\rangle\le\sum_n n\binom{2M}{n}e^{-\eta nL}=2Me^{-\eta L}\left(1+e^{-\eta L}\right)^{2M-1}.$$

For $M\propto L^2\to\infty$ this vanishes at any $\eta>0$. Saturation at and below $T_c$ in an arbitrarily small field is exact for the ice-rule model.

**$T=T_c$.** All row and column sums are 1, so each sector has largest eigenvalue 1. The degeneracy in $P$ is also exact.

**$T>T_c$.** Take a long stack with free ends. At $x=\tfrac12$ the layers form a random process that keeps a uniform distribution within a sector uniform. Two given bonds then carry different arrows with probability

$$f_n=\frac{n(2M-n)}{M(2M-1)}.$$

Raising $x$ multiplies each configuration by $2x$ per singly met group. Since the mean of an exponential is at least the exponential of the mean, the logarithm of the sector weight grows per group by at least $f_n\ln(2x)>0$. Saturation, with growth 0, has lost. So $T_c=\varepsilon/(k\ln2)$ is the exact upper limit of the saturated phase.

That $P$ is zero immediately above $T_c$ is shown here by the count of part (d), not by this bound, although the bound is largest at $n=M$, that is $P=0$. For periodic diamond layers of $2\times2$ and $3\times2$ groups at the 125 K of part (h), the $P=0$ sector does have the largest eigenvalue. For $3\times2$ its growth per group is 0.01355, against the bound 0.01349. These values are not converged in layer size: the growth falls to 0.01327 for $4\times2$ and 0.01316 for $3\times3$, following the factor $f_M=M/(2M-1)$ in the bound, which tends to $\tfrac12\ln(2x)=0.01236$ for infinite layers. The gap to the random-joining estimate $-\varphi(0)=0.01244$ of part (c) for an infinite crystal is therefore mostly a size effect, not a measure of the error of that estimate.

### (g) Broken ice rule

Let $y=e^{-\beta w}$. Eight arrangements have one or three near protons. They have three or one up arrows, hence group polarisation $\pm\tfrac12$, four of each sign. Two have none or four near protons, with polarisation 0 and weight $y^4$. Joining now also requires equally many up arrows on upper and on lower ends. The equal energies of groups with one and three near protons, and of those with none and four, make the minimum satisfy this by symmetry. Repeating the minimisation of (c) with all 16 arrangements replaces $1/g$ by

$$z=2\cosh s+4x+8y\cosh\tfrac s2+2y^4,\qquad P=\frac{d\ln z}{ds},$$

and again $d\varphi/dP=s-\ln[(1+P)/(1-P)]$. This is positive when $\tanh(s/2)>P$. With $C=\cosh(s/2)$ and $\sinh s=2C\sinh(s/2)$,

$$P=\tanh\tfrac s2\;\frac{4C^2+4yC}{z},\qquad z-(4C^2+4yC)=4y(C-c),\qquad c=\frac{1-2x-y^4}{2y}.$$

The slope is negative for $C<c$ and positive for $C>c$. If $c>1$ the minimum is at $C=c$, where $P=\tanh(s/2)$:

$$|P|=\sqrt{1-1/c^2}\quad(c>1),\qquad P=0\quad(c\le1).$$

In this approximation the polarisation starts continuously at $c=1$, for any finite $w$. As $y\to0$, $c\to\infty$ whenever $2x<1$, and the jump returns. Within this approximation, and without long-range coupling, the discontinuity therefore rests on a strict ice rule.

### (h) Numbers

**Transition.** $kT_c=7.2/0.6931=10.39$ meV, so $T_c=120.5$ K. The latent heat is 3.6 meV per group, or 5.8 J/cm³.

At 115 K, $2x=0.967$ and $\varphi(0)=+0.0166$: saturation wins. At 125 K, $2x=1.025$ and $\varphi(0)=-0.0124$: disorder wins. Summing $W$ over all $N_\pm,N_0$ at finite $N$ shows the approach to the jump. From $N=500$ to 2000, the mean $|P|$ goes from 0.929 to 0.985 at 115 K, and from 0.225 to 0.113 at 125 K.

**Field at 125 K.** Here $\mu=(0.05\ \text{C/m}^2)(10^{-28}\ \text{m}^3)=5\times10^{-30}$ C m and $\chi\approx650$. Saturation needs $\mu E_s=10.772\times0.6931-7.2\approx0.266$ meV, or $E_s\approx0.085$ MV/cm. At half this field $P=0.495$, or 2.5 µC/cm²: the response is almost linear up to saturation. With a rough breakdown field of 0.3 MV/cm, the condition $kT\ln2=\varepsilon+\mu E$ limits field-induced saturation to temperatures below about 136 K. These values assume a strict ice rule and no long-range coupling. With the rough $w=50$ meV used below, the random-joining estimate at 125 K gives only $P=0.28$ at $E_s/2$ and $0.52$ at $E_s$, and saturation is then approached gradually instead of being reached at a finite field.

**Broken ice rule.** For a rough $w=50$ meV, polarisation begins at 118.0 K and reaches 0.9 at 115.4 K. At 125 K about 2 % of groups break the rule.

**Long-range coupling.** Add $-\tfrac12JP^2$ per group. The states $P=0$ and $|P|=1$ then balance when $kT\ln[(1+2x)/2]=J/2$. For $J=1$ meV this moves the transition to 137 K. Numerical minimisation over $P$ gives $P>0.999$ at 1 % below this temperature and $P<0.01$ at 1 % above, so the jump survives as long as the ice rule is strict. With $w=50$ meV as well, the same $J$ gives a continuous onset near 132 K. For point dipoles on an ideal diamond lattice, the bare Lorentz estimate is $J=\mu P_s/3\varepsilon_0=59$ meV. The real lattice is compressed along $c$; with a cell of roughly $a=0.745$ nm and $c=0.697$ nm, the point-dipole sum lowers the local-field factor from $1/3$ to about 0.20. This gives about 37 meV with $\mu$ fixed and the cell's volume of 0.097 nm³ per group, or about 34 meV with $P_s$ fixed instead. Both values are far larger than $\varepsilon$.

**Electrodes.** A uniformly polarised plate without electrodes, with $c$ normal to its faces, would cost $\mu P_s/2\varepsilon_0=88$ meV per group if its polarisation stayed at $P_s$, against a latent heat of 3.6 meV. Electronic polarisation, neglected here, would lower this cost. The results need shorted electrodes or a domain pattern that removes this field.

**Tunnelling.** Take a quartic double well with minima 0.036 nm apart and a 150 meV barrier, both rough. The splitting of the two lowest levels is 100 meV for a proton and 42 meV for a deuteron. The proton's upper level, at about 224 meV, lies above the barrier, so its splitting is not due to tunnelling alone. Both splittings exceed $\varepsilon$, so in such a well a classical two-site proton is not justified microscopically.

**The real crystal.** KH₂PO₄ becomes ferroelectric at roughly 120 K, with a saturation polarisation of roughly 5 µC/cm². The agreement in temperature is no prediction, because $\varepsilon$ was chosen to give it. Given the dipolar and tunnelling energies above, $\varepsilon$ must be read as an effective parameter. The real polarisation jumps to only part of its saturation value and then rises steeply; it does not jump to saturation. Broken ice rules alone spread the rise to $P=0.9$ over about 2.6 K in this example, and long-range coupling, with the ice rule strict, shifts the transition by about 16 K per meV near $J=1$ meV. Deuteration raises the real transition temperature by roughly 100 K, whereas the classical model with fixed $\varepsilon$ gives no shift at all.

## Values computed for the example and the checks

```
allowed arrangements per group: 6 of 16
along c: 2, across c: 4
eps = 7.2 meV
volume per group = 0.10 nm3
saturation polarisation = 5.0 uC/cm2
dipole per group = 5.00e-30 C m
transition temperature = 120.54 K
kT at transition = 10.387 meV
T = 115 K: kT = 9.910 meV, x = 0.4836
  2x = 0.9672
  phi(P=0) = 0.01656
  mean |P|, sum with N = 500: 0.9291
  mean |P|, sum with N = 2000: 0.9848
T = 125 K: kT = 10.772 meV, x = 0.5125
  2x = 1.0250
  phi(P=0) = -0.01244
  mean |P|, sum with N = 500: 0.2253
  mean |P|, sum with N = 2000: 0.1128
latent heat = 3.60 meV per group
latent heat = 5.77 J/cm3
entropy jump = 0.3466 k per group
electric susceptibility at 125 K = 654
saturating field at 125 K = 0.0853 MV/cm
P at half that field = 0.4954
P at half that field = 2.48 uC/cm2
diamond lattice, 3x2 groups per layer, P = 0 sector:
  growth per group at 115 K = -0.01810
  growth per group at 125 K = 0.01355
  lower bound at 125 K = 0.01349
broken-rule energy w = 50 meV (rough)
  broken groups at 125 K = 1.87 %
  onset of polarisation = 118.03 K
  P reaches 0.9 at 115.45 K
long-range coupling J = 1.0 meV
  transition moves to 136.94 K
bare Lorentz coupling = 58.7 meV
depolarisation energy = 88.1 meV per group
double well: sites 0.036 nm apart (rough)
  barrier = 150 meV (rough)
  tunnel splitting, H = 99.9 meV
  tunnel splitting, D = 41.7 meV
breakdown field = 0.3 MV/cm (rough)
  saturation by field possible up to 136.2 K
```
